INVERSE MISCIBILITY GAP FROM A LINEAR INTERACTION PARAMETER

1. PREMISES AND CONVENTIONS

A liquid of Fe and Si is held at constant pressure. All extensive quantities are molar, per mole of atoms. The mole fraction of Si is x, that of Fe is 1 − x, and y = 1 − 2x is their difference, Fe minus Si. The temperature satisfies T > 0, and R is the gas constant. The Gibbs energy of the homogeneous liquid is taken as

(1)  G = (1 − x) G_Fe + x G_Si + RT [x ln x + (1 − x) ln(1 − x)] + G^E

(2)  G^E = x(1 − x) Σ L_k(T) y^k,  k = 0, 1, …, n

Equation (2) is a finite Redlich–Kister series. With the term k = 0 alone, the liquid is a regular solution and L_0 is written L. A prime denotes a derivative with respect to x at constant T.

The liquid demixes if, at some overall composition, splitting into liquids of different compositions lowers the Gibbs energy. Solid and gaseous phases are left out of the comparison. The results below therefore concern the liquid's Gibbs energy function alone.


2. RESULTS

Result A. A regular solution demixes if and only if L > 2RT.

Result B. Let L = a + bT with constants a < 0 and b > 2R. The regular solution then demixes at every temperature above

(3)  T_inv = −a/(b − 2R)

and at none below. The gap is inverse: it opens on heating, and its composition range widens as T rises.

Result C. Let every coefficient be linear, L_k = a_k + b_k T. Define

(4)  D(x) = lim G''/T for T → ∞ = R/(x(1 − x)) + Σ b_k p_k(y)

(5)  p_k(y) = k(k − 1) y^(k−2) − (k + 1)(k + 2) y^k

where the first term of p_k is zero for k = 0 and k = 1. If D > 0 for all 0 < x < 1, the liquid is homogeneous at all sufficiently high temperatures. If D < 0 at some x, it demixes at all sufficiently high temperatures.

Result D. Let L = h exp(−T/τ) with constants h < 0 and τ > 0. The regular solution then demixes at no temperature, and its excess entropy is

(6)  S^E = x(1 − x)(h/τ) exp(−T/τ)

Result E. Let a < 0 and b > 2R, and let T_0 be a temperature with 0 < T_0 < −a/b. The choice

(7)  τ = −a/b − T_0,  h = (a + bT_0) exp(T_0/τ)

gives the exponential form the same excess Gibbs energy, entropy and enthalpy at T_0 as the linear form, at every composition. Those data at T_0 therefore do not imply the gap of Result B. In this sense the gap is an artefact of the linear extrapolation.


3. PROOF OF RESULT A

Step 1: demixing and curvature. Suppose G''(x_0) < 0. Splitting the liquid into equal amounts at x_0 + δ and x_0 − δ preserves the overall composition. By Taylor expansion it changes the Gibbs energy by

½[G(x_0 + δ) + G(x_0 − δ)] − G(x_0) = ½ G''(x_0) δ² + terms of higher order in δ

which is negative for small enough δ. The liquid therefore demixes.

Suppose instead that G'' ≥ 0 for all 0 < x < 1. Then G is convex. For any split into fractions f_i with compositions x_i and Σ f_i x_i = x, Jensen's inequality gives Σ f_i G(x_i) ≥ G(x). No split lowers the Gibbs energy. Demixing thus occurs if and only if G'' < 0 somewhere.

Step 2: the curvature of the regular solution. The reference terms in (1) are linear in x and have no second derivative. The first derivative of x ln x + (1 − x) ln(1 − x) is ln x − ln(1 − x), and the second is 1/x + 1/(1 − x) = 1/(x(1 − x)). The second derivative of x(1 − x) is −2. Hence

(8)  G'' = RT/(x(1 − x)) − 2L

Step 3: the least curvature. Since x(1 − x) = ¼ − (x − ½)², its largest value is ¼, reached at x = ½. The least value of G'' is therefore 4RT − 2L. It is negative if and only if L > 2RT, which proves Result A.


4. PROOF OF RESULT B

Step 1: the onset. Insert L = a + bT into L > 2RT:

a + bT > 2RT  ⇔  (b − 2R)T > −a

Because b − 2R > 0, division keeps the direction of the inequality and gives T > −a/(b − 2R). Because a < 0, this temperature is positive. At T_inv itself the least curvature is zero, so G is still convex.

The same inequality settles the other signs. For b < 2R and a > 0 it reads T < a/(2R − b), an ordinary gap that closes on heating. For b < 2R and a ≤ 0 there is no gap. For b > 2R and a ≥ 0 the gap is present at every T > 0. For b = 2R there is a gap at every T > 0 if a > 0, and none if a ≤ 0.

Step 2: the coexisting compositions. Put w = L/(RT) and

(9)  q(x) = x ln x + (1 − x) ln(1 − x) + w x(1 − x)

Then G differs from RT q by terms linear in x. These contribute equally to every split of a given overall composition, so q decides the equilibrium. Its derivative is

q' = ln(x/(1 − x)) + w(1 − 2x)

With x = (1 − y)/2 the logarithm is ln((1 − y)/(1 + y)) = −2 artanh y, so

(10)  q' = wy − 2 artanh y

From dx/dy = −½ follows

dq/dy = artanh y − wy/2 = y [artanh(y)/y − w/2]

The series artanh(y)/y = 1 + y²/3 + y⁴/5 + … has positive coefficients. It therefore increases from 1 without bound as y goes from 0 to 1. For w > 2 there is one value y_b between 0 and 1 at which

(11)  2 artanh(y_b) = w y_b

For positive y, q falls as y rises to y_b and grows beyond it. Since q is even in y, it has two equally deep lowest points, at x_b = (1 − y_b)/2 and at 1 − x_b. No split can bring the average of q below this lowest value. Every overall composition between x_b and 1 − x_b reaches it by separating into these two liquids, which are therefore the coexisting ones.

Step 3: widening on heating. For the linear parameter,

w = b/R + a/(RT),  dw/dT = −a/(RT²) > 0

By (11), w/2 = artanh(y_b)/y_b, so y_b increases with w and hence with T. The gap, of width 1 − 2x_b = y_b, widens on heating. Since w tends to the finite limit b/R, the width stays below its value for w = b/R, which is less than 1. This completes Result B.

Step 4: the thermodynamic origin. From S^E = −∂G^E/∂T and H^E = G^E + TS^E,

(12)  S^E = −b x(1 − x),  H^E = a x(1 − x)

Both are negative for 0 < x < 1, and neither depends on temperature. The enthalpy contributes −2a > 0 to G'' and so opposes demixing. The ideal and excess entropies together contribute T[R/(x(1 − x)) − 2b], which is negative at x = ½ and grows in magnitude in proportion to T. Above T_inv this entropy contribution outweighs the enthalpy.


5. PROOF OF RESULT C

Step 1: the second derivative of one term. Since x(1 − x) = (1 − y²)/4 and dy/dx = −2, a second derivative in x is four times one in y:

[x(1 − x) y^k]'' = d²(y^k − y^(k+2))/dy² = k(k − 1) y^(k−2) − (k + 2)(k + 1) y^k

This is p_k(y) of (5). With linear coefficients, therefore,

(13)  G'' = A(x) + T D(x),  A(x) = Σ a_k p_k(y)

The polynomial A is bounded. Division by T and the limit T → ∞ leave D, as stated in (4).

Step 2: a positive D. Let D > 0 for all 0 < x < 1. Since D is continuous and grows without bound at both ends of the interval, it has a least value m > 0. Let M be a positive bound on |A|. Then G'' ≥ mT − M, which is positive for every T > M/m. The liquid is homogeneous at those temperatures.

Step 3: a negative D. Let D(x_0) < 0. Then G''(x_0) = A(x_0) − T|D(x_0)| is negative for every positive T above A(x_0)/|D(x_0)|, and the liquid demixes there. This proves Result C. If D is zero at its lowest point x_0, then G''(x_0) = A(x_0) at all temperatures, and the coefficients a_k must be examined as well.

Step 4: the meaning of the test. For linear coefficients the molar entropy of mixing is

S_mix = −R[x ln x + (1 − x) ln(1 − x)] − x(1 − x) Σ b_k y^k

and two derivatives give S_mix'' = −D. The condition D > 0 says that the entropy of mixing has negative curvature at every composition.

Step 5: why b_0 alone does not decide. At x = ½, where y = 0, the terms k = 0 and k = 2 are the ones that contribute:

D(½) = 4R − 2b_0 + 2b_2

A liquid with b_0 − b_2 > 2R thus fails the test. A second case has b_1 as its one non-zero slope. Then

D = 4R/(1 − y²) − 6 b_1 y

This is negative somewhere if and only if |b_1| exceeds the least value of 2R/(3z(1 − z²)) for z = |y| between 0 and 1. The derivative of z(1 − z²) is 1 − 3z², so its maximum lies at z = 1/√3 and equals 2/(3√3). The threshold is therefore |b_1| = √3 R. Above it the liquid demixes at high temperature although b_0 = 0.


6. PROOF OF RESULT D

For h < 0, τ > 0 and T > 0 the parameter L = h exp(−T/τ) is negative, while 2RT is positive. The condition L > 2RT is never met, and Result A excludes demixing.

The derivative of exp(−T/τ) with respect to T is −(1/τ) exp(−T/τ). Therefore S^E = −∂G^E/∂T is the expression (6), which is negative for 0 < x < 1. The excess enthalpy and excess heat capacity follow:

(14)  H^E = G^E + TS^E = x(1 − x) h (1 + T/τ) exp(−T/τ)

(15)  C_p^E = T ∂S^E/∂T = −x(1 − x)(hT/τ²) exp(−T/τ)

The excess heat capacity is positive, whereas (12) gives zero for the linear form. As T → ∞, G^E, H^E and S^E all tend to zero.

For a finite series with L_k = h_k exp(−T/τ_k) and all τ_k > 0, let c_k be the largest |p_k(y)| for −1 ≤ y ≤ 1. Then G'' ≥ 4RT − Σ |h_k| c_k, so the liquid is homogeneous at all sufficiently high temperatures. Stability at every temperature does not carry over to the series. With two terms, a common τ and h_0 < 0, G'' tends to 2|h_0| − 6h_1 y as T → 0 at fixed composition. This is negative for some composition if 3|h_1| > |h_0|, and the liquid then demixes at low enough temperature.


7. PROOF OF RESULT E

Write L_lin = a + bT and L_exp = h exp(−T/τ). Equal values and equal slopes at T_0 require

h exp(−T_0/τ) = a + bT_0,  −(h/τ) exp(−T_0/τ) = b

Inserting the first equation into the second gives −(a + bT_0)/τ = b, hence τ = −a/b − T_0. The first equation then gives h, which completes (7). The condition T_0 < −a/b makes τ positive and a + bT_0 negative, so h < 0 and Result D applies. Since −a/b < −a/(b − 2R), the temperature T_0 lies below T_inv, where the linear form is homogeneous too.

Equal L means equal G^E, and equal dL/dT means equal S^E. Then H^E = G^E + TS^E is equal as well. This proves Result E.

The two forms separate away from T_0. The second derivative of L_exp with respect to T is (h/τ²) exp(−T/τ) < 0, so L_exp is strictly concave in T. It lies below its tangent L_lin at every temperature other than T_0. By (8) the exponential form then has the larger G'' at every composition.


8. NUMERICAL ILLUSTRATION: A MODEL OF LIQUID Fe–Si

The model liquid is a regular solution with the assumed parameters a = −150 kJ/mol and b = 50 J/(mol K). They represent a strongly negative excess enthalpy and excess entropy. The numbers that follow are results of this model.

Data at T_0. At T_0 = 1800 K and x = ½, equations (2) and (12) give G^E = −15.0 kJ/mol, H^E = −37.5 kJ/mol and S^E = −12.5 J/(mol K).

High-temperature test. Here 2R = 16.6 J/(mol K), which is less than b. Correspondingly D(½) = 4R − 2b = −66.7 J/(mol K) is negative, and the linear form fails the test. By (3) its gap opens at

T_inv = 4495 K

State at a higher temperature. At T = 6000 K the linear parameter is L = 150 kJ/mol, so w = 3.01. The curvature at x = ½ is G''/(RT) = 4 − 2w = −2.01. Solving (11) gives y_b = 0.860, so the coexisting liquids have x = 0.0701 and x = 0.930. An equimolar liquid separates into equal amounts of the two. Its Gibbs energy changes by RT[q(x_b) − q(½)] = −5.81 kJ/mol.

Exponential replacement. Equation (7) gives τ = 1200 K and h = −269 kJ/mol. This form reproduces the three excess quantities at T_0. At T = 6000 K its parameter is L = −1.81 kJ/mol, and the curvature at x = ½ is G''/(RT) = 4.07. Its excess entropy there is −0.377 J/(mol K), while the linear form keeps −12.5 J/(mol K).

The two models agree in G^E, H^E and S^E at T_0. Yet at 6000 K the linear one separates into two liquids and the exponential one remains homogeneous.